# Random tunnelling and its removal at the two-thirds quantum Hall edge: verification in Python

```python
"""Disordered 2/3 quantum Hall edge: results under test (hbar = 1).
Modes phi1 (filling 1, right-moving) and phi2 (filling 1/3, left-moving),
K = diag(1,-3), velocity matrix V = [[v1, v12], [v12, 3 v2]].
Random tunnelling xi(x) exp(i(phi1+3 phi2))/(2 pi a) + h.c., white noise W.
(A) its dimension is Delta = (2-sqrt(3)c)/sqrt(1-c^2), c = 2 v12/(sqrt(3)(v1+v2)),
    and (matrix element / level spacing)^2 grows as L^(3-2 Delta);
(B) at Delta = 1 it is h.J with SU(2) level-1 currents J of the neutral mode, and
    J = -h/(4 pi v) + R(x) Jfree, v dR/dx = -h x R, removes it exactly;
(C) <R> = exp(-(x/l) diag(1,1,2)), l = v^2/W, so a small charge-neutral
    coupling averages out as sqrt(l/L)."""
import numpy as np
from math import factorial, pi, sqrt, log, exp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import k0

rng = np.random.default_rng(7)
K = np.diag([1.0, -3.0])
tunnel = np.array([1.0, 3.0])
charge = np.array([1.0, 1.0])


def vmatrix(v1, v2, v12):
    return np.array([[v1, v12], [v12, 3 * v2]])


def delta_action(v1, v2, v12):
    """Dimension from the frequency integral of the Gaussian action."""
    scale = v1 + v2
    V = vmatrix(v1, v2, v12) / scale

    def integrand(w):
        return (tunnel @ np.linalg.inv(V + 1j * w * K) @ tunnel).real
    return quad(integrand, 0, np.inf, epsabs=1e-11, limit=300)[0] / pi


def delta_formula(v1, v2, v12):
    c = 2 * v12 / (sqrt(3) * (v1 + v2))
    return (2 - sqrt(3) * c) / sqrt(1 - c * c)


def coulomb_edge(u1, u2, w):
    """Repulsion w acts on the total charge only."""
    return u1 + w, u2 + w / 3, w


# ---- A1: dimension, special points and threshold
dev_delta = 0.0
for vs in [(1, 1, 0), (1, 1, 0.75 * 2), (1.3, 0.8, 0.4), (0.9, 1.4, 1.2),
           (1, 1, -0.5), (1, 1, 1.6)]:
    dev_delta = max(dev_delta, abs(delta_action(*vs) - delta_formula(*vs)))
assert dev_delta < 1e-6
delta_uncoupled = delta_action(1, 1, 0)
assert abs(delta_uncoupled - 2) < 1e-6
assert abs(delta_action(1, 1, 1.5) - 1) < 1e-6
ratio_star = brentq(lambda s: delta_action(*coulomb_edge(0.4, 0.6, s)) - 1.5,
                    0.05, 3)
assert abs(ratio_star - (4.5 * sqrt(0.6) - 3)) < 1e-6

# ---- A2: charge and neutral modes, (phi1,phi2) = S (phi_rho,phi_sigma)
S = np.linalg.inv(np.array([[sqrt(1.5), sqrt(1.5)], [sqrt(0.5), 3 * sqrt(0.5)]]))
assert np.allclose(S.T @ K @ S, np.diag([1, -1]))


def charge_neutral(v1, v2, v12):
    return (1.5 * v1 + 0.5 * v2 - v12, 0.5 * v1 + 1.5 * v2 - v12,
            -sqrt(3) / 2 * (v1 + v2) + 2 * v12 / sqrt(3))


vr, vn, vx = charge_neutral(1.3, 0.8, 0.4)
assert np.allclose(S.T @ vmatrix(1.3, 0.8, 0.4) @ S, [[vr, vx], [vx, vn]])

# ---- A3: random matrix element over level spacing on lattice rings
sizes = (64, 1024)
growth = []
for s in (1.5, 0.15):
    dim = delta_action(*coulomb_edge(0.5, 0.5, s))
    strength = []
    for N in sizes:
        n = np.arange(1, N // 2 + 1)
        vertex = exp(-dim * np.sum(pi / N / np.sin(pi * n / N)))
        noise = rng.normal(size=(3000, N)) + 1j * rng.normal(size=(3000, N))
        element = noise.sum(axis=1) * vertex
        strength.append(np.mean(np.abs(element * N) ** 2))
    slope = log(strength[1] / strength[0]) / log(sizes[1] / sizes[0])
    # sampling error of the slope is about 0.01
    assert abs(slope - (3 - 2 * dim)) < 0.05
    growth.append((dim, slope, 3 - 2 * dim))
assert growth[0][1] > 0 > growth[1][1]

# ---- B: neutral boson Fock space on a ring, L = 2 pi, v = 1
CUT = 12


def partitions(total, largest):
    if total == 0:
        yield ()
        return
    for part in range(min(total, largest), 0, -1):
        for rest in partitions(total - part, part):
            yield (part,) + rest


states = []
for n in range(-3, 4):
    for N in range(0, CUT - n * n + 1):
        for p in partitions(N, N):
            states.append((n,) + tuple(p.count(k) for k in range(1, CUT + 1)))
index = {s: i for i, s in enumerate(states)}
arr = np.array(states)
spin, occ = arr[:, 0], arr[:, 1:]
level = spin ** 2 + occ @ np.arange(1, CUT + 1)
size = len(states)
raising = (spin[:, None] == spin[None, :] + 1).astype(float)
for k in range(1, CUT + 1):
    alpha, top = sqrt(2 / k), CUT // k + 1
    table = np.zeros((top, top))
    for f in range(top):
        for i in range(top):
            table[f, i] = sum(
                alpha ** (f - j) * (-alpha) ** (i - j)
                * sqrt(factorial(f) * factorial(i))
                / (factorial(j) * factorial(f - j) * factorial(i - j))
                for j in range(min(f, i) + 1))
    raising *= table[occ[:, k - 1][:, None], occ[:, k - 1][None, :]]
step = level[None, :] - level[:, None]
jz = np.diag(spin.astype(float))
for i, s in enumerate(states):
    for k in range(1, CUT + 1):
        if s[k] > 0:
            low = list(s)
            low[k] -= 1
            f = index[tuple(low)]
            jz[f, i] = jz[i, f] = sqrt(k * s[k] / 2)

# current algebra of the vertex operator, away from the truncation edge
jp1 = raising * (step == 1)
comm = jp1 @ jp1.T - jp1.T @ jp1
inner = level <= CUT - 1
algebra_error = np.max(np.abs((comm - np.diag(2 * spin + 1))[np.ix_(inner, inner)]))
assert algebra_error < 1e-9

xi_modes = {-2: 0.10 + 0.05j, -1: 0.10 - 0.15j, 0: 0.20, 1: 0.12 - 0.10j, 2: -0.08j}
tun = np.zeros((size, size), complex)
for p, amp in xi_modes.items():
    tun += amp * raising * (step == p)
energy, vectors = np.linalg.eigh(np.diag(level.astype(float)) + tun + tun.conj().T)


def xi_of(x):
    return sum(a * np.exp(1j * p * x) for p, a in xi_modes.items())


# path-ordered rotation along the ring
steps = 4000
dx = 2 * pi / steps
U = np.eye(2, dtype=complex)
saved = {0: U.copy()}
for j in range(steps):
    x = xi_of((j + 0.5) * dx)
    r = abs(x)
    M = np.array([[0, x], [np.conj(x), 0]])
    U = (np.cos(r * dx) * np.eye(2) + 1j * np.sin(r * dx) * M / r) @ U
    if (j + 1) % 500 == 0:
        saved[j + 1] = U.copy()
twist = np.arccos(np.trace(U).real / 2) / (2 * pi)       # Theta/(4 pi)
grid = np.arange(steps) * dx
shift = np.sum(4 * np.abs(xi_of(grid)) ** 2) * dx / (8 * pi)
predicted = sorted((n + twist) ** 2 + N - shift for n in range(-3, 4)
                   for N in range(0, 6) for p in partitions(N, N))[:8]
level_error = np.max(np.abs(energy[:8] - predicted))
assert level_error < 1e-4

# ground-state current: shifted current must rotate rigidly with R(x)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def shifted_current(x):
    ket = vectors[:, 0] * np.exp(-1j * level * x)
    plus = np.vdot(ket, raising @ ket) / (2 * pi)
    zcomp = np.vdot(ket, jz @ ket).real / (2 * pi)
    f = xi_of(x)
    h = np.array([2 * f.real, -2 * f.imag, 0])
    return np.array([plus.real, plus.imag, zcomp]) + h / (4 * pi)


start = shifted_current(0.0)
current_error = 0.0
for j, u in saved.items():
    R = np.array([[0.5 * np.trace(pauli[a] @ u @ pauli[b] @ u.conj().T).real
                   for b in range(3)] for a in range(3)])
    current_error = max(current_error,
                        np.max(np.abs(shifted_current(j * dx) - R @ start)))
assert current_error < 1e-4
assert abs(np.linalg.norm(start) - twist / (2 * pi)) < 1e-4

# ---- C: random rotations, v = W = 1 so that l = 1
samples, h_step = 6000, 0.02
rot = np.tile(np.eye(3), (samples, 1, 1))
row_sum = np.zeros((samples, 3))
averaged = {}
for j in range(1, 401):
    th = np.zeros((samples, 3))
    th[:, :2] = -rng.normal(size=(samples, 2)) * sqrt(2 * h_step)
    ang = np.linalg.norm(th, axis=1)
    ax = th / ang[:, None]
    G = np.zeros((samples, 3, 3))
    G[:, 0, 2], G[:, 2, 0] = ax[:, 1], -ax[:, 1]
    G[:, 1, 2], G[:, 2, 1] = -ax[:, 0], ax[:, 0]
    turn = (np.eye(3) + np.sin(ang)[:, None, None] * G
            + (1 - np.cos(ang))[:, None, None] * (G @ G))
    new = turn @ rot
    row_sum += 0.5 * h_step * (rot[:, 2, :] + new[:, 2, :])
    rot = new
    if j == 25:
        mean_rot = rot.mean(axis=0)
    if j in (100, 400):
        averaged[j * h_step] = np.mean(np.sum(row_sum ** 2, axis=1)) / (j * h_step) ** 2
# tolerances cover sampling noise (about 0.01) and the finite step
assert np.max(np.abs(mean_rot - np.diag(np.exp([-0.5, -0.5, -1.0])))) < 0.035
for Lx, val in averaged.items():
    law = 1 / Lx - (1 - exp(-2 * Lx)) / (2 * Lx ** 2)
    assert abs(val / law - 1) < 0.06

# ---- Worked example: gated GaAs edge, rough typical parameters
B, T, eps, mass, gfac = 10.0, 0.020, 12.5, 0.067, 0.44
gate, width = 100.0, 10.0                  # nm
u1 = u2 = 2.0e4                            # m/s
W = 1.0                                    # meV^2 nm
gap_K = 5.0                                # rough bulk gap, K
meV = 1e-3 * sc.e
hb = sc.hbar / meV * 1e9                   # meV nm per (m/s)
kB = sc.k / meV
e2 = sc.e ** 2 / (4 * pi * sc.epsilon_0 * eps)
line = quad(lambda x: 1 / np.hypot(x, width) - 1 / np.hypot(x, 2 * gate),
            0, np.inf, limit=400)[0] * 2
assert abs(line - 2 * log(2 * gate / width)) < 1e-5
w = e2 * line / (2 * pi * sc.hbar)
v1, v2, v12 = coulomb_edge(u1, u2, w)
assert np.all(np.linalg.eigvalsh(vmatrix(v1, v2, v12)) > 0)
v_rho, v_sig, v_mix = charge_neutral(v1, v2, v12)
assert abs(v_sig - (u1 + 3 * u2) / 2) < 1e-6 * v_sig
Delta = delta_action(v1, v2, v12)
assert Delta < 1.5
ell = (hb * v_sig) ** 2 / W
D0 = width / ell
cross = width * D0 ** (-1 / (3 - 2 * Delta))
LT = hb * v_sig / (kB * T)
Trot = hb * v_sig / (kB * ell)
# conductance of the decoupled charge mode from its equilibrium charge
Vfix = np.linalg.inv(S).T @ np.diag([v_rho, v_sig]) @ np.linalg.inv(S)
G = v_rho * charge @ np.linalg.solve(Vfix, charge)
assert abs(G - 2 / 3) < 1e-9
lB = sqrt(sc.hbar / (sc.e * B)) * 1e9
coul = e2 / meV / (lB * 1e-9)
cyc = sc.hbar * sc.e * B / (mass * sc.m_e) / meV
zee = gfac * sc.physical_constants['Bohr magneton'][0] * B / meV
qT = kB * T / (hb * v_rho)                 # 1/nm
disp = 2 * (k0(qT * width) - k0(2 * qT * gate)) / line - 1

print("TESTS")
print(f"largest error of Delta formula: {dev_delta:.1e}")
print(f"Delta, uncoupled modes: {delta_uncoupled:.4f}")
print(f"threshold w/(u1+u2) for Delta=3/2: {ratio_star:.4f}")
for dim, slope, law in growth:
    print(f"ring: Delta {dim:.4f}, growth exponent {slope:.3f}, 3-2Delta {law:.3f}")
print(f"Fock space: {size} states, highest level {CUT}")
print(f"current algebra error: {algebra_error:.1e}")
print(f"twist Theta/(4 pi): {twist:.5f}; energy constant: {-shift:.5f} (2 pi v/L)")
print("lowest levels, diagonalized (2 pi v/L):", np.round(energy[:5], 5))
print("lowest levels, rotated away (2 pi v/L):", np.round(predicted[:5], 5))
print(f"largest error of 8 levels: {level_error:.1e} (2 pi v/L)")
print(f"largest error of rotated current: {current_error:.1e} (2 pi/L)")
print("mean R diagonal at x=l/2:", np.round(np.diag(mean_rot), 3))
print("its law:", np.round(np.exp([-0.5, -0.5, -1.0]), 3))
for Lx, val in averaged.items():
    law = 1 / Lx - (1 - exp(-2 * Lx)) / (2 * Lx ** 2)
    print(f"mean square averaged coupling, L={Lx:.0f} l: {val:.4f}, law {law:.4f}")
print("EXAMPLE: gated GaAs edge, rough parameters")
print(f"field {B:.0f} T, temperature {T*1e3:.0f} mK, permittivity {eps}")
print(f"gate distance {gate:.0f} nm, edge width (cutoff) {width:.0f} nm")
print(f"u1 = u2 = {u1/1e3:.0f} km/s, W = {W:.1f} meV^2 nm")
print(f"Coulomb velocity w: {w/1e3:.1f} km/s; w/(u1+u2): {w/(u1+u2):.3f}")
print(f"v1, v2, v12: {v1/1e3:.1f}, {v2/1e3:.1f}, {v12/1e3:.1f} km/s")
print(f"v_rho, v_sigma, v: {v_rho/1e3:.1f}, {v_sig/1e3:.1f}, {v_mix/1e3:.1f} km/s")
print(f"Delta: {Delta:.4f}; growth exponent 3-2Delta: {3-2*Delta:.4f}")
print(f"hbar v_sigma: {hb*v_sig:.2f} meV nm")
print(f"rotation length l: {ell:.0f} nm; bare strength a/l: {D0:.4f}")
print(f"crossover length at fixed Delta (estimate): {cross:.0f} nm")
print(f"thermal length hbar v_sigma/kT: {LT/1e3:.2f} um")
print(f"temperature where thermal length = l: {Trot:.3f} K")
print(f"charge-mode conductance: {G:.4f} e^2/h = {G*sc.e**2/sc.h*1e6:.2f} uS")
print("NEGLECTED EFFECTS")
print(f"rms residual coupling factor sqrt(l/L_T): {sqrt(ell/LT):.3f}")
print(f"residual |v| over L_T: {abs(v_mix)*sqrt(ell/LT)/1e3:.2f} km/s")
print(f"Coulomb dispersion at thermal wavevector: {100*disp:.3f} %")
print(f"magnetic length: {lB:.2f} nm")
print(f"Coulomb, cyclotron energy: {coul:.2f}, {cyc:.2f} meV")
print(f"Landau-level mixing ratio: {coul/cyc:.2f}")
print(f"Zeeman energy: {zee:.3f} meV = {zee/kB:.2f} K")
print(f"rough bulk gap: {gap_K:.0f} K; (hbar v_sigma/l)/gap: {Trot/gap_K:.3f}")
print(f"phase turns per l, modes one magnetic length apart: {ell/(2*pi*lB):.1f}")
print("tests ok")
```

It prints:

```
TESTS
largest error of Delta formula: 4.4e-15
Delta, uncoupled modes: 2.0000
threshold w/(u1+u2) for Delta=3/2: 0.4857
ring: Delta 1.2247, growth exponent 0.559, 3-2Delta 0.551
ring: Delta 1.7685, growth exponent -0.524, 3-2Delta -0.537
Fock space: 810 states, highest level 12
current algebra error: 3.5e-14
twist Theta/(4 pi): 0.18869; energy constant: -0.11580 (2 pi v/L)
lowest levels, diagonalized (2 pi v/L): [-0.0802   0.54242  0.9198   1.29719  1.54242]
lowest levels, rotated away (2 pi v/L): [-0.0802   0.54242  0.9198   1.29719  1.54242]
largest error of 8 levels: 2.7e-09 (2 pi v/L)
largest error of rotated current: 3.5e-09 (2 pi/L)
mean R diagonal at x=l/2: [0.612 0.599 0.359]
its law: [0.607 0.607 0.368]
mean square averaged coupling, L=2 l: 0.3766, law 0.3773
mean square averaged coupling, L=8 l: 0.1157, law 0.1172
EXAMPLE: gated GaAs edge, rough parameters
field 10 T, temperature 20 mK, permittivity 12.5
gate distance 100 nm, edge width (cutoff) 10 nm
u1 = u2 = 20 km/s, W = 1.0 meV^2 nm
Coulomb velocity w: 166.9 km/s; w/(u1+u2): 4.172
v1, v2, v12: 186.9, 75.6, 166.9 km/s
v_rho, v_sigma, v: 151.3, 40.0, -34.6 km/s
Delta: 1.0729; growth exponent 3-2Delta: 0.8543
hbar v_sigma: 26.33 meV nm
rotation length l: 693 nm; bare strength a/l: 0.0144
crossover length at fixed Delta (estimate): 1428 nm
thermal length hbar v_sigma/kT: 15.28 um
temperature where thermal length = l: 0.441 K
charge-mode conductance: 0.6667 e^2/h = 25.83 uS
NEGLECTED EFFECTS
rms residual coupling factor sqrt(l/L_T): 0.213
residual |v| over L_T: 7.38 km/s
Coulomb dispersion at thermal wavevector: -0.001 %
magnetic length: 8.11 nm
Coulomb, cyclotron energy: 14.20, 17.28 meV
Landau-level mixing ratio: 0.82
Zeeman energy: 0.255 meV = 2.96 K
rough bulk gap: 5 K; (hbar v_sigma/l)/gap: 0.088
phase turns per l, modes one magnetic length apart: 13.6
tests ok
```
